# Sixteen Lattice Dirac Species, Their Chiralities, and the Wilson Term: verification in Python

```python
"""Doublers of the lattice Dirac operator and their removal by Wilson's term.

Result under test: D(p) = mu + i sum_j gamma_j sin p_j + r sum_j (1 - cos p_j).
For r = mu = 0 it vanishes at 16 corners p_j in {0, pi}; a corner with n
components pi has chirality sign (-1)^n.  Wilson's term adds 2 r n there,
but with it D no longer anticommutes with gamma5.
Symbols: p is momentum times spacing a; D is in units of hbar c / a;
mu = m c a / hbar; r is the Wilson parameter; theta are U(1) link phases.
Pole energies E are in units of hbar c / a until they are printed in eV.
"""
import itertools
import math
import numpy as np
from scipy import constants as const

sigma = np.array([[[0, 1], [1, 0]], [[0, -1j], [1j, 0]], [[1, 0], [0, -1]]])
zero2, one2 = np.zeros((2, 2)), np.eye(2)
gamma = [np.block([[zero2, -1j * s], [1j * s, zero2]]) for s in sigma]
gamma.append(np.block([[zero2, one2], [one2, zero2]]).astype(complex))
gamma5 = gamma[0] @ gamma[1] @ gamma[2] @ gamma[3]
for i, j in itertools.product(range(4), repeat=2):
    anti = gamma[i] @ gamma[j] + gamma[j] @ gamma[i]
    assert np.allclose(anti, 2 * (i == j) * np.eye(4))


def dirac(p, mu=0.0, r=0.0):
    p = np.asarray(p, dtype=complex)
    scalar = mu + r * np.sum(1 - np.cos(p))
    return scalar * np.eye(4) + 1j * sum(g * np.sin(q) for g, q in zip(gamma, p))


def lattice_operators(shape, theta):
    """Position-space naive operator and spinless Wilson operator at r = 1."""
    size = math.prod(shape)
    index = np.arange(size).reshape(shape)
    naive = np.zeros((4 * size, 4 * size), dtype=complex)
    wilson = np.zeros((size, size), dtype=complex)
    for j in range(4):
        hop = np.zeros((size, size), dtype=complex)
        neighbour = np.roll(index, -1, axis=j).ravel()
        hop[index.ravel(), neighbour] = np.exp(1j * theta[j].ravel())
        back = hop.conj().T
        naive += np.kron((hop - back) / 2, gamma[j])
        wilson += np.eye(size) - (hop + back) / 2
    return naive, wilson


rng = np.random.default_rng(7)
r = 0.5

# Free lattice: null space of the naive operator, then Wilson's term inside it.
shape = (4, 4, 4, 4)
naive, wilson = lattice_operators(shape, np.zeros((4,) + shape))
values, vectors = np.linalg.eigh(1j * naive)
null = vectors[:, np.abs(values) < 1e-9]
null_count = null.shape[1]
assert null_count == 16 * 4
lifted = np.linalg.eigvalsh(null.conj().T @ np.kron(r * wilson, np.eye(4)) @ null)
expected = np.repeat([2 * r * n for n in range(5)],
                     [4 * math.comb(4, n) for n in range(5)])
assert np.allclose(lifted, expected, atol=1e-9)
del naive, wilson, vectors, null

# Chirality at each corner from the slopes of D, and exact copy symmetry.
chirality = {n: [] for n in range(5)}
step = 1e-3
p_test = rng.uniform(-3, 3, 4)
for bits in itertools.product((0, 1), repeat=4):
    corner = np.pi * np.array(bits)
    product, flip = np.eye(4), np.eye(4)
    for j in range(4):
        shift = step * np.eye(4)[j]
        slope = (dirac(corner + shift) - dirac(corner - shift)) / (2j * step)
        product = product @ slope
        if bits[j]:
            flip = flip @ gamma[j] @ gamma5
    sign = np.trace(product @ gamma5).real / 4
    assert abs(sign - (-1) ** sum(bits)) < 1e-5
    assert np.allclose(product, sign * gamma5, atol=1e-5)
    copied = flip @ dirac(p_test, 0.3) @ np.linalg.inv(flip)
    assert np.allclose(dirac(p_test + corner, 0.3), copied)
    chirality[sum(bits)].append(round(sign))
chirality_sum = sum(sum(signs) for signs in chirality.values())
assert chirality_sum == 0

# Cancellation for a deformed, nonseparable periodic field F(p).
deform = 0.2


def field(p):
    return np.sin(p) + deform * (1 - np.cos(np.roll(p, -1, axis=-1)))


def jacobian(p):
    jac = np.zeros(p.shape + (4,))
    for j in range(4):
        k = (j + 1) % 4
        jac[..., j, j] = np.cos(p[..., j])
        jac[..., j, k] = deform * np.sin(p[..., k])
    return jac


points = rng.uniform(-np.pi, np.pi, (4000, 4))
for _ in range(60):
    move = np.linalg.solve(jacobian(points), field(points)[..., None])[..., 0]
    points = points - np.clip(move, -1, 1)
points = points[np.max(np.abs(field(points)), axis=1) < 1e-10]
zeros = {}
for p, det in zip(points, np.linalg.det(jacobian(points))):
    key = tuple(np.round(np.concatenate([np.cos(p), np.sin(p)]), 5))
    zeros[key] = int(np.sign(det))
deformed_count, deformed_sum = len(zeros), sum(zeros.values())
assert deformed_count == 16 and deformed_sum == 0
axis = 2 * np.pi * np.arange(24) / 24
grid = np.stack(np.meshgrid(*[axis] * 4, indexing="ij"), axis=-1).reshape(-1, 4)
offset = np.array([0.3, -0.2, 0.1, 0.4])
bump = np.exp(-np.sum((field(grid) - offset) ** 2, axis=1) / (2 * 0.5 ** 2))
dets = np.linalg.det(jacobian(grid))
signed_ratio = abs(np.sum(bump * dets)) / np.sum(bump * np.abs(dets))
assert signed_ratio < 1e-6
del grid, bump, dets


def decaying_roots(n_space, mu, r):
    """Roots z = exp(i p4) inside the unit circle, from sin^2 + scalar^2 = 0."""
    big = mu + 2 * r * n_space + r
    scalar = np.array([-r / 2, big, -r / 2])
    sine = np.array([1.0, 0.0, -1.0])
    # convolve keeps leading zeros, so both squares have five coefficients
    poly = np.convolve(scalar, scalar) - np.convolve(sine, sine) / 4
    z = np.roots(poly)
    return z[(np.abs(z) < 1) & (np.abs(z) > 1e-12)]


def pole_formula(n_space, n_time, mu, r):
    big = mu + 2 * r * n_space + r
    top = big + np.sqrt(big ** 2 + 1 - r ** 2)
    return np.log(top / (1 - r if n_time else 1 + r))


hbar_c = const.hbar * const.c / const.e * 1e10      # eV angstrom
rest = const.m_e * const.c ** 2 / const.e           # eV
spacing = 1e-4                                      # angstrom
scale = hbar_c / spacing                            # eV
mu = rest / scale

# Massive naive propagator: sixteen equal decaying poles.
naive_poles = []
for bits in itertools.product((0, 1), repeat=3):
    for z in decaying_roots(sum(bits), mu, 0.0):
        naive_poles.append(-np.log(abs(z)))
        p = list(np.pi * np.array(bits)) + [-1j * np.log(complex(z))]
        assert np.linalg.svd(dirac(p, mu), compute_uv=False)[-1] < 1e-9
assert len(naive_poles) == 16
assert np.allclose(naive_poles, np.arcsinh(mu), atol=1e-10)

# Wilson poles: roots against the closed form and against singular D.
poles = {}
for n_space in range(4):
    roots = decaying_roots(n_space, mu, r)
    assert len(roots) == 2
    for z in roots:
        n_time = int(z.real < 0)
        energy = -np.log(abs(z))
        assert abs(energy - pole_formula(n_space, n_time, mu, r)) < 1e-9
        p = [np.pi] * n_space + [0] * (3 - n_space) + [-1j * np.log(complex(z))]
        assert np.linalg.svd(dirac(p, mu, r), compute_uv=False)[-1] < 1e-9
        poles[n_space, n_time] = energy
assert len(poles) == 8

# Small r at mu = 0: the pole energy tends to 2 r n for every doubler.
small_r, worst = 0.01, 0.0
for n_space, n_time in itertools.product(range(4), (0, 1)):
    n = n_space + n_time
    if n:
        roots = decaying_roots(n_space, 0.0, small_r)
        z = [q for q in roots if (q.real < 0) == bool(n_time)][0]
        deviation = abs(-np.log(abs(z)) / (2 * small_r * n) - 1)
        assert deviation < (2 * small_r * n) ** 2
        worst = max(worst, deviation)

# r = 1: one finite decaying pole per spatial corner.
unit_poles = []
for n_space in range(4):
    roots = decaying_roots(n_space, mu, 1.0)
    assert len(roots) == 1 and roots[0].real > 0
    unit_poles.append(-np.log(abs(roots[0])))
    assert abs(unit_poles[-1] - np.log(1 + mu + 2 * n_space)) < 1e-10

# Halving the spacing: light pole approaches m c^2, doubler runs away.
half_light = -np.log(max(decaying_roots(0, mu / 2, r).real)) * 2 * scale
half_doubler = -np.log(max(decaying_roots(1, mu / 2, r).real)) * 2 * scale
light = poles[0, 0] * scale
error_ratio = (rest - light) / (rest - half_light)
assert abs(error_ratio - 2) < 0.1
assert abs(half_doubler / (poles[1, 0] * scale) - 2) < 0.1

# Chiral breaking of the light species at momentum m c along one axis.
breaking = np.trace(dirac([mu, 0, 0, 0], 0.0, r)).real / 4
assert abs(breaking / (r * mu ** 2 / 2) - 1) < 1e-3

# Random U(1) links: chiral protection without, additive shift with Wilson.
shape = (4, 4, 4, 2)
phase_width = 0.3
theta = phase_width * rng.standard_normal((4,) + shape)
naive, wilson = lattice_operators(shape, theta)
chiral = np.kron(np.eye(math.prod(shape)), gamma5)
full = naive + r * np.kron(wilson, np.eye(4))
assert np.allclose(chiral @ naive + naive @ chiral, 0)
assert np.max(np.abs(chiral @ full + full @ chiral)) > 0.1
naive_real = np.max(np.abs(np.linalg.eigvals(naive).real))
assert naive_real < 1e-9
lower = r * np.linalg.eigvalsh(wilson)[0]
upper = r * sum(1 - np.mean(np.cos(theta[j])) for j in range(4))
shift = np.min(np.linalg.eigvals(full).real)
assert 1e-4 < lower <= upper
assert shift >= lower - 1e-9
# A pure-gauge background must give no shift.
site_phase = rng.uniform(-np.pi, np.pi, shape)
pure = np.array([site_phase - np.roll(site_phase, -1, axis=j) for j in range(4)])
pure_lower = r * np.linalg.eigvalsh(lattice_operators(shape, pure)[1])[0]
assert abs(pure_lower) < 1e-9

print(f"lattice spacing a = {spacing:.1e} angstrom")
print(f"Wilson parameter r = {r:.2f} (dimensionless)")
print(f"hbar c = {hbar_c:.3f} eV angstrom")
print(f"lattice energy hbar c/a = {scale:.5e} eV")
print(f"electron rest energy = {rest:.2f} eV")
print(f"mu = m c a/hbar = {mu:.6f} (dimensionless)")
print(f"free 4^4 lattice, naive null vectors = {null_count} (count)")
print(f"naive null vectors / 4 spin components = {null_count // 4} (count)")
for n in range(5):
    mass_term = rest + lifted[4 * sum(math.comb(4, k) for k in range(n))] * scale
    print(f"n={n}: corners {len(chirality[n])}, chirality {chirality[n][0]:+d}, "
          f"rest-energy term {mass_term:.5e} eV")
print(f"sum of corner chiralities = {chirality_sum} (count)")
print(f"deformation strength of test field = {deform:.1f} (dimensionless)")
print(f"deformed field: zeros {deformed_count}, sign sum {deformed_sum} (counts)")
print(f"signed/unsigned bump integral below 1e-6: {signed_ratio < 1e-6}")
print(f"massive naive poles = {len(naive_poles)} (count)")
print(f"common naive pole energy = {naive_poles[0] * scale:.2f} eV")
for (n_space, n_time), energy in sorted(poles.items()):
    print(f"r={r}: n_space={n_space}, n_time={n_time}, "
          f"pole energy {energy * scale:.5e} eV")
print(f"light pole at a = {light:.2f} eV")
print(f"light pole at a/2 = {half_light:.2f} eV")
print(f"ratio of light-pole errors, a to a/2 = {error_ratio:.4f} (dimensionless)")
print(f"n_space=1, n_time=0 pole at a/2 = {half_doubler:.5e} eV")
print(f"small-r test: r = {small_r}, largest relative gap between pole "
      f"and 2rn = {worst:.2e}")
for n_space, energy in enumerate(unit_poles):
    print(f"r=1: n_space={n_space}, only finite pole {energy * scale:.5e} eV")
print(f"Wilson term of light species at p = m c: {breaking * scale:.2f} eV")
print(f"random links: lattice {shape}, phase width {phase_width} rad")
print(f"naive: largest |Re eigenvalue| below 1e-9 hbar c/a: {naive_real < 1e-9}")
print(f"lowest eigenvalue of Wilson term = {lower:.5f} hbar c/a")
print(f"uniform-vector upper bound on it = {upper:.5f} hbar c/a")
print(f"smallest Re eigenvalue of full operator = {shift:.5f} hbar c/a")
print(f"the same smallest real part = {shift * scale:.4e} eV")
print(f"pure-gauge links: Wilson minimum below 1e-9 hbar c/a: "
      f"{abs(pure_lower) < 1e-9}")
print("all tests passed")
```

Running it gives:

```
lattice spacing a = 1.0e-04 angstrom
Wilson parameter r = 0.50 (dimensionless)
hbar c = 1973.270 eV angstrom
lattice energy hbar c/a = 1.97327e+07 eV
electron rest energy = 510998.95 eV
mu = m c a/hbar = 0.025896 (dimensionless)
free 4^4 lattice, naive null vectors = 64 (count)
naive null vectors / 4 spin components = 16 (count)
n=0: corners 1, chirality +1, rest-energy term 5.10999e+05 eV
n=1: corners 4, chirality -1, rest-energy term 2.02437e+07 eV
n=2: corners 6, chirality +1, rest-energy term 3.99764e+07 eV
n=3: corners 4, chirality -1, rest-energy term 5.97091e+07 eV
n=4: corners 1, chirality +1, rest-energy term 7.94418e+07 eV
sum of corner chiralities = 0 (count)
deformation strength of test field = 0.2 (dimensionless)
deformed field: zeros 16, sign sum 0 (counts)
signed/unsigned bump integral below 1e-6: True
massive naive poles = 16 (count)
common naive pole energy = 510941.85 eV
r=0.5: n_space=0, n_time=0, pole energy 5.07677e+05 eV
r=0.5: n_space=0, n_time=1, pole energy 2.21863e+07 eV
r=0.5: n_space=1, n_time=0, pole energy 1.54410e+07 eV
r=0.5: n_space=1, n_time=1, pole energy 3.71196e+07 eV
r=0.5: n_space=2, n_time=0, pole energy 2.45169e+07 eV
r=0.5: n_space=2, n_time=1, pole energy 4.61955e+07 eV
r=0.5: n_space=3, n_time=0, pole energy 3.08337e+07 eV
r=0.5: n_space=3, n_time=1, pole energy 5.25123e+07 eV
light pole at a = 507677.42 eV
light pole at a/2 = 509341.39 eV
ratio of light-pole errors, a to a/2 = 2.0039 (dimensionless)
n_space=1, n_time=0 pole at a/2 = 3.05898e+07 eV
small-r test: r = 0.01, largest relative gap between pole and 2rn = 8.98e-04
r=1: n_space=0, only finite pole 5.04495e+05 eV
r=1: n_space=1, only finite pole 2.18482e+07 eV
r=1: n_space=2, only finite pole 3.18605e+07 eV
r=1: n_space=3, only finite pole 3.84709e+07 eV
Wilson term of light species at p = m c: 3308.03 eV
random links: lattice (4, 4, 4, 2), phase width 0.3 rad
naive: largest |Re eigenvalue| below 1e-9 hbar c/a: True
lowest eigenvalue of Wilson term = 0.07037 hbar c/a
uniform-vector upper bound on it = 0.08924 hbar c/a
smallest Re eigenvalue of full operator = 0.13745 hbar c/a
the same smallest real part = 2.7122e+06 eV
pure-gauge links: Wilson minimum below 1e-9 hbar c/a: True
all tests passed
```
